# Cooling of silicon under rapid uniaxial tension: verification in Python

```python
"""Adiabatic uniaxial tension of silicon.

Result under test: T1 = T0*exp(-alpha*sigma/C), so dT is about
-T0*alpha*sigma/C, which is -0.47 K for 1 GPa at 300 K.
T0: initial temperature; sigma: nominal tensile stress;
alpha: linear expansion coefficient; C: heat capacity per reference volume
at constant stress. Softening of Young's modulus E by a fraction beta per
kelvin adds beta*sigma**2/(2*E) to alpha*sigma in the exponent.
Strains and stresses are six-component Voigt vectors (engineering shear).
"""
import numpy as np
from scipy.constants import k as k_B
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

# Inputs of the exercise
T0, sigma, alpha, C = 300.0, 1.0e9, 2.6e-6, 1.66e6

# Rough typical values for silicon, SI units
c11, c12, c44 = 166e9, 64e9, 80e9
beta = 6.0e-5               # fractional softening per kelvin
alpha_slope = 1.0e-8        # d(alpha)/dT, 1/K^2
conductivity, density = 150.0, 2330.0
toughness = 0.9e6           # Pa m^0.5
length, ramp = 100e-6, 0.5e-6

stiffness = np.diag([c11] * 3 + [c44] * 3)
for i in range(3):
    for j in range(3):
        if i != j:
            stiffness[i, j] = c12
compliance = np.linalg.inv(stiffness)
identity = np.array([1.0, 1.0, 1.0, 0.0, 0.0, 0.0])


def pull(direction):
    """Unit uniaxial stress along a crystal direction."""
    x, y, z = np.array(direction, float) / np.linalg.norm(direction)
    return np.array([x*x, y*y, z*z, y*z, x*z, x*y])


directions = {"[100]": pull([1, 0, 0]), "[110]": pull([1, 1, 0]),
              "[111]": pull([1, 1, 1])}
young = {name: 1 / (p @ compliance @ p) for name, p in directions.items()}


# Test solid: quantum oscillators whose frequency depends on volume strain
class OscillatorSolid:
    def __init__(self, gamma):
        self.gamma = gamma
        self.modes = 1.5e29             # oscillators per m^3
        self.quantum = k_B * 500.0      # unstrained quantum, J

    def vibration(self, T, strain):
        """Free energy, energy and entropy of the oscillators."""
        w = self.quantum * np.exp(-self.gamma * strain[:3].sum())
        x = w / (k_B * T)
        occupation = 1 / np.expm1(x)
        log_term = np.log(-np.expm1(-x))
        free = self.modes * (w / 2 + k_B * T * log_term)
        energy = self.modes * w * (0.5 + occupation)
        entropy = self.modes * k_B * (x * occupation - log_term)
        return free, energy, entropy

    def free_energy(self, T, strain):
        return (0.5 * strain @ stiffness @ strain
                + self.vibration(T, strain)[0])

    def strain(self, T, stress):
        e = compliance @ stress
        for _ in range(15):
            energy = self.vibration(T, e)[1]
            e = compliance @ (stress + self.gamma * energy * identity)
        return e

    def entropy(self, T, stress):
        return self.vibration(T, self.strain(T, stress))[2]

    def adiabatic_T(self, stress):
        start = self.entropy(T0, 0 * stress)
        return brentq(lambda T: self.entropy(T, stress) - start,
                      T0 - 5, T0 + 5, xtol=1e-12)


small = 1.0e7
h = 0.1
for gamma in (0.45, -0.45):
    solid = OscillatorSolid(gamma)
    # The equilibrium strain and entropy must follow from the free energy.
    stress = sigma * directions["[110]"]
    e = solid.strain(T0, stress)
    step = 1e-6
    gradient = np.array([(solid.free_energy(T0, e + step * u)
                          - solid.free_energy(T0, e - step * u)) / (2 * step)
                         for u in np.eye(6)])
    assert np.allclose(gradient, stress, rtol=0, atol=1e3)
    s_numeric = -(solid.free_energy(T0 + 0.01, e)
                  - solid.free_energy(T0 - 0.01, e)) / 0.02
    assert np.isclose(s_numeric, solid.entropy(T0, stress), rtol=1e-6)

    zero = np.zeros(6)
    heat_capacity = T0 * (solid.entropy(T0 + h, zero)
                          - solid.entropy(T0 - h, zero)) / (2 * h)
    slopes = []
    for p in directions.values():
        expansion = p @ (solid.strain(T0 + h, zero)
                         - solid.strain(T0 - h, zero)) / (2 * h)
        entropy_slope = (solid.entropy(T0, small * p)
                         - solid.entropy(T0, -small * p)) / (2 * small)
        slope = (solid.adiabatic_T(small * p)
                 - solid.adiabatic_T(-small * p)) / (2 * small)
        assert np.isclose(entropy_slope, expansion, rtol=1e-5)
        assert np.isclose(slope, -T0 * expansion / heat_capacity, rtol=1e-5)
        assert slope * gamma < 0        # negative expansion: tension warms
        slopes.append(slope)
    assert np.ptp(slopes) < 1e-5 * abs(slopes[0])
    triaxial = (solid.adiabatic_T(small * identity)
                - solid.adiabatic_T(-small * identity)) / (2 * small)
    assert np.isclose(triaxial, 3 * slopes[0], rtol=1e-5)
    if gamma > 0:
        model_alpha, model_C, model_slope = expansion, heat_capacity, slope


# Finite load: thermoelastic free energy with temperature-dependent stiffness
def thermoelastic_drop(unit_stress, softening, load=sigma):
    def free_energy(T, strain):
        elastic = strain - alpha * (T - T0) * identity
        factor = 1 - softening * (T - T0)
        thermal = C * ((T - T0) - T * np.log(T / T0))
        return thermal + 0.5 * factor * elastic @ stiffness @ elastic

    def entropy(T):
        factor = 1 - softening * (T - T0)
        strain = (alpha * (T - T0) * identity
                  + compliance @ unit_stress * load / factor)
        d = 0.01
        return -(free_energy(T + d, strain)
                 - free_energy(T - d, strain)) / (2 * d)

    return brentq(entropy, T0 - 5, T0 + 5, xtol=1e-10) - T0


exponent = alpha * sigma / C
linear_drop = -T0 * exponent
full_drop = T0 * np.expm1(-exponent)
soft_drop = {}
for name, p in directions.items():
    assert np.isclose(thermoelastic_drop(p, 0.0), full_drop, rtol=1e-5)
    soft_drop[name] = thermoelastic_drop(p, beta)
    soft_exponent = (alpha * sigma + beta * sigma**2 / (2 * young[name])) / C
    assert np.isclose(soft_drop[name], T0 * np.expm1(-soft_exponent),
                      rtol=1e-4)
compression_rise = thermoelastic_drop(directions["[100]"], 0.0, -sigma)
assert np.isclose(compression_rise, T0 * np.expm1(exponent), rtol=1e-5)
assert abs(linear_drop + 0.47) < 0.005

# Heat leakage: uniform cooling during the ramp, beam ends held at T0
diffusivity = conductivity / C


def leakage(intervals):
    """Lost fraction of cooling (middle, mean) and slowest decay time."""
    dx = length / intervals
    n = intervals - 1
    rates, modes = eigh_tridiagonal(
        np.full(n, 2 * diffusivity / dx**2),
        np.full(n - 1, -diffusivity / dx**2))
    weights = modes.T @ np.ones(n)
    kept = modes @ (weights * -np.expm1(-rates * ramp) / (rates * ramp))
    return 1 - kept[n // 2], 1 - kept.sum() * dx / length, 1 / rates[0]


coarse, fine = leakage(300), leakage(600)
short_time_loss = 8 / (3 * length) * np.sqrt(diffusivity * ramp / np.pi)
assert np.isclose(fine[1], short_time_loss, rtol=1e-2)
assert np.isclose(fine[2], length**2 / (np.pi**2 * diffusivity), rtol=1e-4)
assert abs(fine[0]) < 1e-4

# Change of alpha, true against nominal stress, sound transit, surface flaws
alpha_change = alpha_slope * full_drop / alpha
poisson = c12 / (c11 + c12)
area_change = 2 * poisson * sigma / young["[100]"]
transit = length / np.sqrt(young["[100]"] / density)
assert transit < 0.1 * ramp
flaw = (toughness / (1.12 * sigma))**2 / np.pi

print(f"Initial temperature: {T0:.0f} K")
print(f"Tensile stress: {sigma/1e9:.1f} GPa")
print(f"Linear expansion coefficient: {alpha:.2e} 1/K")
print(f"Volumetric heat capacity: {C/1e6:.2f} MJ/(m3 K)")
print(f"Isothermal entropy rise alpha*sigma: {alpha*sigma:.0f} J/(m3 K)")
print(f"Isothermal heat taken in: {T0*alpha*sigma/1e6:.3f} MJ/m3")
print(f"Exponent alpha*sigma/C: {exponent:.4e} (no unit)")
print(f"Temperature change, linear formula: {linear_drop:.4f} K")
print(f"Temperature change, exponential formula: {full_drop:.4f} K")
print(f"Temperature change, 1 GPa compression: {compression_rise:.4f} K")
print(f"Oscillator test solid, expansion: {model_alpha:.3e} 1/K")
print(f"Oscillator test solid, heat capacity: {model_C/1e6:.3f} MJ/(m3 K)")
print(f"Oscillator test solid, dT/dsigma: {model_slope*1e9:.4f} K/GPa")
print(f"Rough elastic constants c11, c12, c44: {c11/1e9:.0f}, "
      f"{c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"Rough softening rate beta: {beta:.1e} 1/K")
for name in ("[100]", "[110]"):
    extra = soft_drop[name] / full_drop - 1
    print(f"Young's modulus {name}: {young[name]/1e9:.1f} GPa")
    print(f"Temperature change with softening {name}: "
          f"{soft_drop[name]:.4f} K")
    print(f"Extra cooling from softening {name}: {100*extra:.1f} %")
print(f"Elastic strain [100]: {100*sigma/young['[100]']:.2f} %")
print(f"Rough slope of alpha: {alpha_slope:.1e} 1/K2")
print(f"Change of alpha during cooling: {100*alpha_change:.2f} %")
print(f"Poisson ratio [100]: {poisson:.3f} (no unit)")
print(f"True minus nominal stress, relative: {100*area_change:.2f} %")
print(f"Beam length: {length*1e6:.0f} um")
print(f"Ramp time: {ramp*1e6:.2f} us")
print(f"Rough thermal conductivity: {conductivity:.0f} W/(m K)")
print(f"Thermal diffusivity: {diffusivity*1e4:.3f} cm2/s")
print(f"Slowest thermal decay time: {fine[2]*1e6:.2f} us")
print(f"Cooling lost at beam middle: below {100*1e-4:.2f} %")
print(f"Cooling lost, mean over beam: {100*fine[1]:.2f} %")
print(f"Shift of mean loss, 300 to 600 intervals: "
      f"{100*(fine[1]-coarse[1]):.4f} percentage points")
print(f"Rough density: {density:.0f} kg/m3")
print(f"Sound transit time: {transit*1e9:.1f} ns")
print(f"Rough fracture toughness: {toughness/1e6:.1f} MPa m^0.5")
print(f"Surface flaw depth for fracture: {flaw*1e6:.2f} um")
print("checks complete")
```

Running it gives:

```
Initial temperature: 300 K
Tensile stress: 1.0 GPa
Linear expansion coefficient: 2.60e-06 1/K
Volumetric heat capacity: 1.66 MJ/(m3 K)
Isothermal entropy rise alpha*sigma: 2600 J/(m3 K)
Isothermal heat taken in: 0.780 MJ/m3
Exponent alpha*sigma/C: 1.5663e-03 (no unit)
Temperature change, linear formula: -0.4699 K
Temperature change, exponential formula: -0.4695 K
Temperature change, 1 GPa compression: 0.4702 K
Oscillator test solid, expansion: 2.528e-06 1/K
Oscillator test solid, heat capacity: 1.654 MJ/(m3 K)
Oscillator test solid, dT/dsigma: -0.4585 K/GPa
Rough elastic constants c11, c12, c44: 166, 64, 80 GPa
Rough softening rate beta: 6.0e-05 1/K
Young's modulus [100]: 130.4 GPa
Temperature change with softening [100]: -0.5110 K
Extra cooling from softening [100]: 8.8 %
Young's modulus [110]: 169.7 GPa
Temperature change with softening [110]: -0.5014 K
Extra cooling from softening [110]: 6.8 %
Elastic strain [100]: 0.77 %
Rough slope of alpha: 1.0e-08 1/K2
Change of alpha during cooling: -0.18 %
Poisson ratio [100]: 0.278 (no unit)
True minus nominal stress, relative: 0.43 %
Beam length: 100 um
Ramp time: 0.50 us
Rough thermal conductivity: 150 W/(m K)
Thermal diffusivity: 0.904 cm2/s
Slowest thermal decay time: 11.21 us
Cooling lost at beam middle: below 0.01 %
Cooling lost, mean over beam: 10.11 %
Shift of mean loss, 300 to 600 intervals: -0.0035 percentage points
Rough density: 2330 kg/m3
Sound transit time: 13.4 ns
Rough fracture toughness: 0.9 MPa m^0.5
Surface flaw depth for fracture: 0.21 um
checks complete
```
